\section*{Plain self-consistent iteration for the charge imbalance of a Hubbard dimer}

\section{Problem}

Two equivalent sites share two electrons. An electron hops between the sites with amplitude $-t$, where $t>0$, and two electrons on the same site repel each other with energy $U\ge 0$:
\begin{equation}
H=-t\sum_{\sigma}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)
+U\sum_{i=1}^{2}n_{i\uparrow}n_{i\downarrow}.
\end{equation}
Treat this half-filled dimer in restricted mean field: the spin-up and the spin-down electron occupy the same spatial orbital. Let $n_1$ and $n_2$ be the mean electron numbers on the sites, with $n_1+n_2=2$, and describe the density by the charge imbalance
\begin{equation}
m=n_1-n_2,\qquad -2\le m\le 2 .
\end{equation}
One cycle of plain iteration takes an input imbalance $m$, builds the mean-field potential from it, fills the lowest orbital of that potential with both electrons, and returns the imbalance $F(m)$ of the new density. The output is then used, unchanged, as the next input: $m_{k+1}=F(m_k)$.

\begin{enumerate}
\item Estimate by scaling how $F(m)$ depends on $U/t$ for small $m$, and at what $U$ the iteration should run into trouble.
\item Derive $F(m)$ and its slope at the self-consistent density.
\item For which $U$ does plain iteration converge from every start? What does it do at the border, and what beyond it?
\item If the iteration fails, is the self-consistent solution itself at fault? Can mixing old and new densities cure the failure?
\end{enumerate}

For numbers, take $m_0=0.4$ and $U/t=1,2,3$.

\section{First estimate by scaling}

An excess of charge on site 1 raises the potential there, because each electron is repelled by the other. The potential difference between the sites is of order $Um$. It pushes charge towards site 2, and hopping, which favours an even distribution, resists with an energy of order $t$. For a weak potential the response is proportional to the ratio of the two energies, so
\begin{equation}
F(m)\approx -c\,\frac{U}{t}\,m,\qquad c>0 \text{ of order one}.
\label{eq:scaling}
\end{equation}
The minus sign says that the output imbalance is opposite to the input. Errors shrink from cycle to cycle if $cU/t<1$ and grow if $cU/t>1$. Trouble is expected at a $U$ of order $t$; scaling does not supply the number $c$.

Two more features can be estimated. The output cannot exceed $2$ in magnitude, so growth must stop. For $U\gg t$ nearly all charge should jump from one site to the other in each cycle, with $|m|$ near $2$.

At the border, $cU/t=1$, the linear term neither shrinks nor enlarges the error, and the next term decides. Exchanging the sites changes the sign of both input and output, so $F$ is odd and the next term is cubic. Since the response saturates, this term should reduce the magnitude: $|m_{k+1}|\approx|m_k|-b|m_k|^3$ with $b>0$. Treating $k$ as continuous,
\begin{equation}
\frac{d|m|}{dk}=-b|m|^3
\;\Rightarrow\;
\frac{d}{dk}\frac{1}{m^2}=-\frac{2}{|m|^3}\frac{d|m|}{dk}=2b
\;\Rightarrow\;
|m_k|\sim\frac{1}{\sqrt{2bk}} .
\label{eq:marginal}
\end{equation}
The estimate therefore predicts convergence at the border, but a slow one.

\section{Exact solution within restricted mean field}

\subsection{The mean-field matrix}

Let the common orbital have real amplitudes $\phi_1,\phi_2$ with $\phi_1^2+\phi_2^2=1$. Each electron has hopping energy $-2t\phi_1\phi_2$. The electrons are independently distributed, so both are on site $i$ with probability $\phi_i^2\cdot\phi_i^2$. The energy is
\begin{equation}
E=-4t\phi_1\phi_2+U\left(\phi_1^4+\phi_2^4\right).
\label{eq:energy}
\end{equation}
To make $E$ stationary at fixed norm, subtract $2\varepsilon(\phi_1^2+\phi_2^2-1)$ and set the derivative with respect to $\phi_1$ to zero:
\begin{equation}
-4t\phi_2+4U\phi_1^3-4\varepsilon\phi_1=0
\;\Rightarrow\;
U\phi_1^2\,\phi_1-t\phi_2=\varepsilon\phi_1 .
\end{equation}
The equation for $\phi_2$ follows by exchanging the indices. Two electrons in the orbital give $n_i=2\phi_i^2$, so the potential on site $i$ is $U\phi_i^2=Un_i/2$. It contains half of the density because an electron interacts only with the one of opposite spin.

From $n_1+n_2=2$ and $n_1-n_2=m$ we have $n_1=1+m/2$ and $n_2=1-m/2$. The site potentials are therefore $U/2\pm Um/4$, and the mean-field matrix is
\begin{equation}
h(m)=\frac U2\begin{pmatrix}1&0\\0&1\end{pmatrix}
+\begin{pmatrix}a&-t\\-t&-a\end{pmatrix},
\qquad a=\frac{Um}{4}.
\end{equation}
The constant $U/2$ shifts both orbital energies equally and leaves the orbitals unchanged.

\subsection{The map}

The eigenvalues of the second matrix obey $(a-\varepsilon)(-a-\varepsilon)-t^2=0$, that is, $\varepsilon^2=a^2+t^2$. The lower one is $\varepsilon=-R$ with $R=\sqrt{a^2+t^2}$. The first row of the eigenvalue equation then reads
\begin{equation}
a\phi_1-t\phi_2=-R\phi_1
\;\Rightarrow\;
\frac{\phi_1}{\phi_2}=\frac{t}{R+a}.
\end{equation}
Here $R+a>0$, since $R>|a|$. Dividing the difference of the weights by their sum, which is one, gives
\begin{equation}
\phi_1^2-\phi_2^2=\frac{t^2-(R+a)^2}{t^2+(R+a)^2}.
\end{equation}
Now insert $t^2=R^2-a^2=(R-a)(R+a)$ and cancel the common factor $R+a$:
\begin{equation}
\phi_1^2-\phi_2^2=\frac{(R-a)-(R+a)}{(R-a)+(R+a)}=-\frac aR .
\end{equation}
Two electrons double this difference. With $a=Um/4$,
\begin{equation}
F(m)=-\frac{2a}{R}
=-\frac{Um/2}{\sqrt{t^2+U^2m^2/16}}
=-\frac{2Um}{\sqrt{16t^2+U^2m^2}} ,
\label{eq:map}
\end{equation}
where the last step multiplies numerator and denominator by $4$. Dividing both by $4t$ instead leaves a single parameter:
\begin{equation}
F(m)=-\frac{s\,m}{\sqrt{D}},\qquad D=1+\frac{s^2m^2}{4},\qquad s=\frac{U}{2t}.
\label{eq:smap}
\end{equation}

A density is self-consistent if $F(m)=m$. For $U>0$ and $m\ne0$ the two sides have opposite signs, and for $U=0$ the left side vanishes. The even distribution $m=0$ is thus the only self-consistent density of this cycle.

\subsection{The slope}

Since $dD/dm=s^2m/2$, the product rule gives
\begin{align}
F'(m)&=-\frac{s}{D^{1/2}}+\frac{sm}{2D^{3/2}}\,\frac{s^2m}{2}
=-\frac{s}{D^{3/2}}\left(D-\frac{s^2m^2}{4}\right)
=-\frac{s}{D^{3/2}} .
\label{eq:slope}
\end{align}
The bracket equals one by the definition of $D$. At the self-consistent density $D=1$, and
\begin{equation}
F'(0)=-s=-\frac{U}{2t}.
\end{equation}
This slope is the one-dimensional Jacobian of the SCF map. For $m\neq0$ and $U>0$ the slope is smaller in magnitude, because the response saturates.

Near $m=0$ an error is multiplied by $-U/(2t)$ in each cycle. It shrinks for $U<2t$ and grows for $U>2t$. This linear argument does not decide the case $U=2t$, nor does it say what happens to a large initial error.

\subsection{All cycles at once}

Both gaps can be closed because the map becomes linear in the variable $1/m^2$. For $s>0$ and $m\neq0$, squaring and inverting \eqref{eq:smap} gives
\begin{equation}
\frac{1}{F(m)^2}=\frac{1+s^2m^2/4}{s^2m^2}=\frac{1}{s^2}\,\frac{1}{m^2}+\frac14 .
\label{eq:linear}
\end{equation}
Each cycle divides $1/m^2$ by $s^2$ and adds $1/4$. After $k$ cycles the starting value has been divided $k$ times, and the successive additions between $k-1$ times and not at all:
\begin{equation}
\frac1{m_k^2}=\frac{1}{s^{2k}m_0^2}+\frac14\sum_{j=0}^{k-1}\frac{1}{s^{2j}}
=\frac{1}{s^{2k}m_0^2}\left(1+\frac{m_0^2}{4}\sum_{j=1}^{k}s^{2j}\right).
\label{eq:inverse}
\end{equation}
In the last step $s^{-2k}$ was taken out of the sum, whose terms become $s^{2(k-j)}$; these are the powers $s^2,\dots,s^{2k}$. The sign of $m$ changes in every cycle, so
\begin{equation}
m_k=\frac{(-s)^k\,m_0}{\sqrt{1+\dfrac{m_0^2}{4}\displaystyle\sum_{j=1}^{k}s^{2j}}} .
\label{eq:iterates}
\end{equation}

\paragraph{Below the border, $U<2t$.} The square root is at least one, hence $|m_k|\le s^k|m_0|$. Every start converges to $m=0$, with an error that falls at least as fast as a geometric sequence. For $U=0$ the first cycle already gives $m=0$.

\paragraph{At the border, $U=2t$.} With $s=1$ the sum equals $k$, and for $m_0\ne0$
\begin{equation}
|m_k|=\frac{|m_0|}{\sqrt{1+km_0^2/4}}=\frac{2}{\sqrt{k+4/m_0^2}} .
\label{eq:border}
\end{equation}
Every start still converges, but the error falls only as $2/\sqrt{k}$.

\paragraph{Above the border, $U>2t$.} In the first form of \eqref{eq:inverse} the term with $m_0$ dies out, and the sum tends to $1/(1-s^{-2})$. For every $m_0\ne0$ the magnitude therefore tends to
\begin{equation}
m_*=2\sqrt{1-\frac1{s^2}}=2\sqrt{1-\frac{4t^2}{U^2}},
\label{eq:cycle}
\end{equation}
while the sign keeps alternating. The iteration ends in a two-cycle between $+m_*$ and $-m_*$. Neither member is self-consistent, since $F(m_*)=-m_*$. At $m_*$ one has $D=1+(s^2-1)=s^2$, so \eqref{eq:slope} gives $F'(\pm m_*)=-1/s^2$. This is smaller than one in magnitude, which is why the cycle attracts. The exact start $m_0=0$ stays at zero, but any nonzero deviation, however small, ends in the cycle.

Plain iteration thus converges from every start if and only if $U\le 2t$, and geometrically if and only if $U<2t$.

\subsection{Numbers}

Take $U=3t$ and $m_0=0.4$. The potential difference is $2a=Um_0/2=0.6\,t$, so $a=0.3\,t$ and $R=\sqrt{0.09+1}\,t=1.0440\,t$. The output is
\begin{equation}
m_1=-\frac{2\times0.3}{1.0440}=-0.5747 ,
\end{equation}
with occupations $n_1=0.7127$ and $n_2=1.2873$. The imbalance has changed sign and grown by a factor $1.44$, slightly less than $s=1.5$ because of the saturation. Further cycles, computed by diagonalizing $h(m)$ each time, give:

\begin{center}
\begin{tabular}{rrrr}
$k$ & $U=t$ & $U=2t$ & $U=3t$\\
0 & $0.4000$ & $0.4000$ & $0.4000$\\
1 & $-0.1990$ & $-0.3922$ & $-0.5747$\\
2 & $0.0994$ & $0.3849$ & $0.7916$\\
3 & $-0.0497$ & $-0.3780$ & $-1.0211$\\
6 & $0.0062$ & $0.3592$ & $1.4218$\\
20 & $0.0000$ & $0.2981$ & $1.4907$
\end{tabular}
\end{center}

For $U=t$ the error is multiplied in each cycle by a factor slightly below $s=0.5$ in magnitude ($0.4975$ in the first cycle), which tends to $0.5$ as $m$ shrinks. For $U=3t$ the magnitude approaches $m_*=2\sqrt{1-4/9}=1.4907$, where the slope is $-1/1.5^2=-0.444$.

For $U=2t$ the first few cycles could be taken for a failure to converge. Equation \eqref{eq:border} with $4/m_0^2=25$ gives $2/\sqrt{125}=0.1789$ after $100$ cycles, in agreement with the computed value; after $1600$ cycles the imbalance is still $0.0496$. To reach $|m|=10^{-3}$ one needs $k=4\times10^{6}-25$, about four million cycles. For $U=t$ the bound $0.4\times0.5^k$ falls below the same value at $k=9$.

\subsection{The restricted minimum stays at $m=0$; the iteration misses it}

To see whether the even density is a poor solution for $U>2t$, express the energy \eqref{eq:energy} by $m$. With $\phi_1^2=(1+m/2)/2$ and $\phi_2^2=(1-m/2)/2$, and amplitudes of equal sign, which give the lower hopping energy,
\begin{align}
E(m)&=-4t\cdot\frac12\sqrt{1-\frac{m^2}{4}}
+\frac U4\left[\left(1+\frac m2\right)^2+\left(1-\frac m2\right)^2\right]\nonumber\\
&=-2t\sqrt{1-\frac{m^2}{4}}+\frac U2+\frac{Um^2}{8}.
\end{align}
The first term rises with $|m|$, and the last one does not fall. The minimum is at $m=0$ for every $U\ge0$. At $U=3t$ the energy is $-0.5\,t$ at $m=0$ and $+1.0\,t$ at $m=\pm m_*$. From a start with $0<|m_0|<m_*$ the iteration moves away from the restricted minimum and up in energy; from a start with $|m_0|>m_*$ the imbalance and the energy fall, but only to their values on the cycle. Each step passes $m=0$, since the charge responds to the potential of the old density. This happens for every $U>0$, also where the iteration converges. What is special for $U>2t$ is the size of the overshoot: by \eqref{eq:smap}, $|F(m)|/|m|=s/\sqrt D$, which exceeds one for $D<s^2$, that is, for $0<|m|<m_*$. An iterate near the minimum therefore lands farther from it on the other side.

A shorter step is the remedy. Linear mixing replaces $F$ by
\begin{equation}
G(m)=(1-\alpha)m+\alpha F(m),\qquad
\frac{G(m)}{m}=1-\alpha-\frac{\alpha s}{\sqrt D}\quad(m\neq0).
\end{equation}
Take $s>1$ and $0<\alpha<2/(1+s)$, which implies $\alpha<1$. Because $D>1$, the ratio lies between $1-\alpha(1+s)>-1$ and $1-\alpha<1$. If $q<1$ is the larger magnitude of these two limits, then $|m_k|\le q^k|m_0|$, and every start converges.

At $m=0$ the slope of $G$ is $1-\alpha(1+s)$. It vanishes for $\alpha=1/(1+s)$, and the error that remains is cubic. For $U=3t$ the upper limit is $\alpha=0.8$ and the choice that makes the slope vanish, the best one close to $m=0$, is $\alpha=0.4$. From $m_0=0.4$ the latter gives $m_1=0.0101$ and $m_2=1.75\times10^{-7}$. Expanding \eqref{eq:smap} gives $F(m)\approx-sm+s^3m^3/8$, so at this $\alpha$ one has $G(m)\approx\alpha s^3m^3/8=0.169\,m^3$, which predicts $m_3\approx9\times10^{-22}$. The computed $m_3$, about $-4\times10^{-18}$, is rounding error, which hides so small a value.

\section{Comparison of estimate and solution}

The scaling form \eqref{eq:scaling} has the right sign and the right dependence on $U/t$. The calculation supplies $c=1/2$, which moves the border from ``of order $t$'' to $U=2t$.

The estimate at the border also holds. Expanding \eqref{eq:smap} at $s=1$ for small $m$ gives $|F(m)|\approx|m|(1-m^2/8)$, so $b=1/8$, and \eqref{eq:marginal} becomes $|m_k|\sim2/\sqrt k$. This is the large-$k$ form of \eqref{eq:border}. It neglects the starting value: relative to the computed imbalance it is $12\%$ too large after $100$ cycles and $0.8\%$ too large after $1600$.

For strong repulsion, \eqref{eq:cycle} gives $m_*\to2$, the full transfer of charge expected from saturation. At $U=3t$ the amplitude is about three quarters of that limit. Just above the border it is small, since $m_*\to0$ as $U\to2t$: the two-cycle grows continuously out of the even density. Scaling for $U\gg t$ could not show this.

These results belong to restricted mean field for two equivalent sites. Orbitals that differ for the two spins, and the correlation between the electrons, are left out. The first omission matters at the same value of $U$. Give the spin-up orbital the weights $(1\pm p)/2$ on the two sites and the spin-down orbital the weights $(1\mp p)/2$. Each electron then has hopping energy $-t\sqrt{1-p^2}$, and the repulsion is $2U(1+p)(1-p)/4$, so the energy is $-2t\sqrt{1-p^2}+U(1-p^2)/2\approx-2t+U/2+(t-U/2)p^2$ for small $p$. For $U>2t$ it falls as $p$ grows from zero: the even solution is still the minimum among restricted orbitals, but no longer among all mean-field states. Both borders are properties of mean-field theory, and nothing follows from them about the exact ground state of the dimer. The numerical check checks the map, its slope, the iterates and the effect of mixing against direct diagonalization.

\section*{Computed results}
\begin{verbatim}
start imbalance m0 = 0.4 electrons; hopping t = 1 (energy unit)
First cycle at U = 3 t:
  potential difference site 1 - site 2 = 0.6000 t
  lower orbital energy relative to U/2 = -1.044031 t
  output occupation n1 = 0.712652 electrons
  output occupation n2 = 1.287348 electrons
  output imbalance = -0.574696 electrons
U = 1 t: numerical slope at m = 0 is -0.500000 (no unit)
U = 2 t: numerical slope at m = 0 is -1.000000 (no unit)
U = 3 t: numerical slope at m = 0 is -1.500000 (no unit)
Plain iteration, m in electrons: k, U = 1 t, U = 2 t, U = 3 t
   0   0.4000000   0.4000000   0.4000000
   1  -0.1990074  -0.3922323  -0.5746958
   2   0.0993808   0.3849002   0.7916391
   3  -0.0496751  -0.3779645  -1.0210512
   4   0.0248356   0.3713907   1.2159846
   5  -0.0124176  -0.3651484  -1.3476882
   6   0.0062088   0.3592106   1.4217653
  10   0.0003880   0.3380617   1.4878313
  20   0.0000004   0.2981424   1.4907111
U = 2 t: m after 100 cycles = 0.178885 electrons, 2/sqrt(k) = 0.200000
U = 2 t: m after 400 cycles = 0.097014 electrons, 2/sqrt(k) = 0.100000
U = 2 t: m after 1600 cycles = 0.049614 electrons, 2/sqrt(k) = 0.050000
U = 3 t: two-cycle amplitude m_star = 1.490712 electrons
U = 3 t: map slope at m_star = -0.444444 (no unit)
U = 3 t: energy at m = 0 is -0.500000 t
U = 3 t: energy at m_star is 1.000000 t
U = 3 t: mixing limit = 0.800, best mixing = 0.400 (no unit)
  best mixing, k = 0: m = 4.000e-01 electrons
  best mixing, k = 1: m = 1.012e-02 electrons
  best mixing, k = 2: m = 1.750e-07 electrons
  best mixing, k = 3: m = -4.337e-18 electrons
\end{verbatim}
